# Polar-Optical Energy Loss of Maxwellian Electrons in a Parabolic Band, part 2

Conduction electrons in a polar semiconductor, at temperature $T_e$, exchange energy with longitudinal optical phonons of energy $\hbar\omega$, held at the lattice temperature $T_L$. $P$ is the mean net energy one electron gives to the phonons per unit time. Part I assumed a nondegenerate, drift-free Maxwellian, unscreened coupling and a parabolic band $E_{\mathbf k}=\hbar^2k^2/2m$. Formulas are in SI; the electron charge is $-e$ and $V$ is a normalization volume.

The abbreviations are $\theta=k_BT_e$, $x=\hbar\omega/k_BT_e$, $y=\hbar\omega/k_BT_L$, with phonon numbers $N=1/(e^y-1)$ and $N_e=1/(e^x-1)$. With relative permittivities $\varepsilon_\infty$ (ions clamped) and $\varepsilon_s$ (static), the Fröhlich constant is

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{m}{2\hbar\omega}} .$$

The squared coupling is $C/(Vq^2)$, with $C/(\pi\hbar^2)=2\alpha\omega\sqrt{2\hbar\omega/m}$. The golden-rule emission rate into one mode $\mathbf q$ is

$$W_+=\frac{2\pi}{\hbar}\frac{C}{Vq^2}(N+1)\,\delta(E_{\mathbf k-\mathbf q}-E_{\mathbf k}+\hbar\omega).$$

Write $q=q_0e^{s/2}$, where $q_0^2=2m\omega/\hbar$. Energy conservation fixes the electron wavevector component along $\mathbf q$ at $\kappa_+$ for emission and $\kappa_-$ for absorption. The thermal average then contains $e^{-\hbar^2\kappa_\pm^2/2m\theta}$, with

$$\frac{\hbar^2\kappa_\pm^2}{2m\theta}=\frac x2(\cosh s\pm1).$$

With the modified Bessel function $K_0(z)=\int_0^\infty e^{-z\cosh s}\,ds$, the total emission and absorption rates $R_\pm$ and the closed form for the loss are

$$R_0=2\alpha\omega\sqrt{\frac x\pi}K_0\!\left(\frac x2\right),\quad R_+=(N+1)e^{-x/2}R_0,\quad R_-=Ne^{x/2}R_0,$$

$$P=\hbar\omega(R_+-R_-)=\hbar\omega R_0\,\frac{\sinh[(y-x)/2]}{\sinh(y/2)} .$$

The hyperbolic ratio also equals $2\sinh(x/2)(N_e-N)$.

Near equilibrium, $P\simeq\frac32k_B(T_e-T_L)/\tau_0$, where setting $y=x$ gives

$$\tau_0=\frac{3\sqrt\pi\,\sinh(x/2)}{2\alpha\omega\,x^{5/2}K_0(x/2)} .$$

The cold-limit ratio in the numerical output is $P$ divided by $2\alpha\hbar\omega^2(e^{-x}-e^{-y})$, at $x=40$ and $y=50$.

### The same result from rates at fixed electron energy

The scattering rates can also be written as functions of electron energy. Averaging these gives a second derivation. Take an electron of wavevector $k$ and energy $E>\hbar\omega$, and let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf q$. Integrating the energy delta function over $\mu$ gives $m/(\hbar^2kq)$ wherever a solution with $|\mu|\le1$ exists. The emission rate is then

$$\Gamma_+(E)=\frac{2\pi}{\hbar}(N+1)\frac{C}{4\pi^2}\,\frac{m}{\hbar^2k}\int_{q_{\min}}^{q_{\max}}\frac{dq}{q}.$$

The condition $\mu\le1$ reads $q^2-2kq+q_0^2\le0$. Its limits are $q=k\pm k'$, where $k'=\sqrt{k^2-q_0^2}$ is the final wavevector. With $k=q_0\cosh u$ and $k'=q_0\sinh u$, the logarithm of $(k+k')/(k-k')$ is $2u$. Since $m/(\hbar k)=\sqrt{m/2E}$,

$$\Gamma_+(E)=2\alpha\omega(N+1)\sqrt{\frac{\hbar\omega}{E}}\;u,\qquad \cosh u=\sqrt{\frac{E}{\hbar\omega}} .$$

At $E=3\hbar\omega$, direct integration over $q$ and $\mu$ was carried out with the delta function replaced by a Gaussian of standard deviation $0.02\,\hbar\omega$. The result was $1.0001$ times this formula.

The normalized Maxwell distribution in energy is $2\sqrt E\,e^{-E/\theta}/(\sqrt\pi\,\theta^{3/2})$. Its factor $\sqrt E$ cancels the one in $\Gamma_+$:

$$R_+=2\alpha\omega(N+1)\frac{2\sqrt{\hbar\omega}}{\sqrt\pi\,\theta^{3/2}}\int_{\hbar\omega}^{\infty}u\,e^{-E/\theta}\,dE .$$

Integrate by parts. The boundary terms vanish, because $u=0$ at threshold and the exponential vanishes at infinity. With $E=\hbar\omega\cosh^2u=\frac12\hbar\omega(1+\cosh2u)$, the integral becomes

$$\theta e^{-x/2}\int_0^\infty e^{-(x/2)\cosh2u}\,du=\frac{\theta}{2}\,e^{-x/2}K_0\!\left(\frac x2\right),$$

and $R_+$ from Part I is recovered. Absorption connects the same pairs of states in reverse. Its statistical weight belongs to the lower state, which is larger by $e^x$, and $N$ replaces $N+1$. Thus $R_-=R_+e^xN/(N+1)$, again as before.

Numerical averaging in energy space was compared with the closed form for $(T_e,T_L)=(450,350)$, $(150,77)$, $(300,400)$, $(1500,300)$ and $(90,300)$ K. The largest relative difference was $1.6\times10^{-15}$.

### Worked example: a gallium arsenide Gunn-diode layer

The inputs are rough typical values for the active layer of a gallium arsenide Gunn diode, biased below the field at which many electrons transfer to the L valleys. An oscillating diode is biased above that field, so the example describes the layer below the onset of oscillation, not its operating state. They are $m=0.067$ electron masses, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$. The lattice is at 350 K, and the electron temperature is set to 450 K.

These values give $\alpha=0.0716$ and $\omega=54.69$ ps$^{-1}$. The electron thermal energy is 38.78 meV, so $x=36/38.78=0.928$, while $y=1.194$. With $K_0(x/2)=0.987$,

$$R_0=2(0.0716)(54.69)\sqrt{\frac{0.928}{\pi}}\,(0.987)\simeq4.20\ \text{ps}^{-1}.$$

The phonon number is $N=0.435$. Emission occurs at $3.79$ ps$^{-1}$ and absorption at $2.91$ ps$^{-1}$, so about three quarters of the emitted energy is taken back. The hyperbolic ratio is $0.210$, and

$$P=(36\ \text{meV})(4.20\ \text{ps}^{-1})(0.210)\simeq31.8\ \text{meV/ps}=5.09\ \text{nW}.$$

For an electron density $n=5\times10^{15}$ cm$^{-3}$, the heat density is $nP=2.5\times10^7$ W/cm$^3$. A layer $2\ \mu$m thick produces about $5.1$ kW/cm$^2$.

The energy relaxation time $\frac32k_B(T_e-T_L)/P$ is 0.41 ps. The near-equilibrium value $\tau_0$ at 350 K is 0.35 ps. A constant relaxation time fitted near equilibrium would therefore overestimate the loss at 450 K by about 15% of the closed-form value.

In a uniform steady state, Joule heating supplies the loss, so $e\mu_eF^2=P$, where $F$ is the field and $\mu_e$ the mobility. With $\mu_e=6000$ cm$^2$/Vs,

$$F=\sqrt{\frac{3.18\times10^{10}\ \text{eV/s}}{e\,(6000\ \text{cm}^2/\text{Vs})}}\simeq2.3\ \text{kV/cm}.$$

The drift velocity is $\mu_eF=1.38\times10^7$ cm/s. This balance uses the drift-free loss and a fixed mobility.

The loss at $T_L=350$ K is largest near $T_e=3000$ K. There the thermal energy is about 0.26 eV, close to the L-valley gap of about 0.29 eV. The one-valley parabolic model does not apply to gallium arsenide at that temperature.

### Effects outside the model

Each change below is relative to $P=31.8$ meV/ps and is computed separately. The changes are not independent and should not be added.

**Statistics and band shape.** For any isotropic band, let $g(E)=k^2(dk/dE)/\pi^2$ be the density of states with spin, and let $E'=E+\hbar\omega$ with wavevector $k'$. Integrating the coupling over the scattering angle gives $\ln[(k'+k)/(k'-k)]/(kk')$. The density of states at $E'$ times the emission rate for $N=0$ is therefore

$$J(E)=\frac{C}{2\pi^3\hbar}\left(k\frac{dk}{dE}\right)_{E}\left(k\frac{dk}{dE}\right)_{E'}\ln\frac{k'+k}{k'-k}.$$

With occupation $f$ at $E$ and $f'$ at $E'$, the loss per electron is

$$P=\frac{\hbar\omega\int J\,[(N+1)f'(1-f)-Nf(1-f')]\,dE}{\int g f\,dE}.$$

Fermi statistics at the same density and temperatures change the loss by $-0.1\%$. The nonparabolic band $E(1+aE)=\hbar^2k^2/2m$, with a rough $a=0.6$ eV$^{-1}$, changes it by $+6.5\%$ at the same temperatures. This figure leaves out the reduced overlap of the Bloch functions in such a band. The overlap factor is at most one, and at these temperatures the net exchange has the same sign at every energy, so including it lowers the loss. With the two-band (Kane) overlap for the same $a$, the change falls to about $+2.6\%$.

**Screening.** Static screening by the electrons multiplies the squared coupling by $[q^2/(q^2+q_D^2)]^2$, where $q_D^2=e^2n/(\varepsilon_0\varepsilon_\infty\theta)$. It changes the loss by $-1.2\%$. This static figure overstates the effect. The plasma frequency $\omega_p$ is only about 9% of the phonon frequency, and $q_D^2/q_0^2=x\omega_p^2/2\omega^2$, so any screening correction is small here. At the phonon frequency the response is weaker still. Waves of small $q$, whose phase velocity $\omega/q$ exceeds the thermal speed, are antiscreened, and this largely cancels the screening of shorter waves. With the response of a Maxwellian electron gas at the phonon frequency, the change is only about $-0.1\%$.

**Hot phonons.** Multiplying the net rate per electron into one mode by the electron number $nV$ gives $\gamma_q(N_e-N_q)$, with

$$\gamma_q=8\pi^2\alpha\omega\,\frac{n}{q^3}\sqrt{\frac x\pi}\,\sinh\!\left(\frac x2\right)e^{-(x/2)\cosh s}.$$

If a mode returns to the lattice occupation in a time $\tau_p$, the steady state obeys $\gamma_q(N_e-N_q)=(N_q-N)/\tau_p$. Solving for the difference that drives the loss gives

$$N_e-N_q=\frac{N_e-N}{1+\gamma_q\tau_p}.$$

In the loss, $K_0(x/2)=\frac12\int_{-\infty}^{\infty}e^{-(x/2)\cosh s}\,ds$ thus has its integrand divided by $1+\gamma_q\tau_p$. The full range of $s$ must be kept, because the factor $1/q^3$ in $\gamma_q$ is not even in $s$. For a rough lifetime $\tau_p=4$ ps, the loss changes by $-9.0\%$ with $T_e$ held fixed. Since $\gamma_q\propto n$ at fixed temperatures, this correction grows with doping.

**Drift.** For a Maxwellian displaced by a drift velocity $v_d$, let $d=mv_d/(\hbar q_0)$, and let $\mu$ now be the cosine between drift and $\mathbf q$. The Gaussian along $\mathbf q$ is centred at $dq_0\mu$ instead of zero. The loss becomes

$$P_d=2\alpha\hbar\omega^2\sqrt{\frac x\pi}\int_{-\infty}^{\infty}\frac{ds}{2}\int_{-1}^{1}\frac{d\mu}{2}\,B(s,\mu),$$

$$B=(N+1)e^{-x[\cosh(s/2)-d\mu]^2}-Ne^{-x[\sinh(s/2)+d\mu]^2}.$$

At $d=0$ the earlier exponents return, because $2\cosh^2(s/2)=\cosh s+1$ and $2\sinh^2(s/2)=\cosh s-1$. At the drift velocity found above and the same $T_e$, the loss rises by $23.6\%$. The drift adds about 3.6 meV of kinetic energy per electron, compared with the thermal excess $\frac32k_B(T_e-T_L)\simeq12.9$ meV. A self-consistent balance at 2.3 kV/cm would therefore not sit at 450 K; with the same mobility it lies near 421 K. The rise comes almost entirely from the added energy: at equal total mean energy the displaced Maxwellian loses only about $0.4\%$ more.

**Shape of the distribution.** Without electron-electron collisions, nothing in the model enforces a Maxwellian under field heating. Let $\tau_m$ be a momentum relaxation time independent of energy, and $v$ the electron speed. The field adds to the isotropic distribution a part $eF\tau_mv\cos\vartheta\,df/dE$, where $\vartheta$ is measured from the field. Multiplying by the energy gain rate $-eFv\cos\vartheta$ and averaging over angle gives an energy-space current $-gD\,df/dE$, with $D=e^2F^2\tau_mv^2/3$. The steady state satisfies

$$\frac{d}{dE}\left(gD\frac{df}{dE}\right)+S(E)-S(E-\hbar\omega)=0,$$

$$S(E)=J(E)\,[(N+1)f(E+\hbar\omega)-Nf(E)],$$

with $S=0$ for negative argument. This equation was solved on a grid of 16 cells per phonon energy, up to $24\hbar\omega$. The heating strength was adjusted until the mean energy equalled $\frac32k_BT_e$. The loss was then about $26\%$ below the Maxwellian value. This figure depends strongly on the assumed constant $\tau_m$: with $\tau_m\propto E^{-1/2}$ the deficit is only 9 to 10%, and with $\tau_m\propto E^{-1}$ the loss lies about $4\%$ above the Maxwellian value. For constant $\tau_m$ the heating by the field also outruns the phonon loss at very high energy, so the solution on this finite range excludes runaway electrons. Equal mean energy therefore does not ensure equal heat generation.

**L valleys.** If these valleys share the electron temperature, their population relative to the central valley is $(m_L/m)^{3/2}e^{-\Delta/\theta}$. With a rough total density-of-states mass $m_L=0.56$ electron masses and gap $\Delta=0.29$ eV, they hold $1.3\%$ of the electrons. Their effect on the loss was not calculated.

Acoustic-phonon loss and coupling beyond the golden rule are also left out. The sum of the emission and absorption rates is 6.7 ps$^{-1}$, or about 12% of $\omega$. Collisional broadening is thus smaller than the phonon energy but not negligible on its scale; this ratio does not by itself give an error in $P$.

### Use in a device simulation

In a real Gunn-diode layer the electrons drift, and their distribution need not be Maxwellian. For the present inputs drift raises the loss by about a quarter at fixed $T_e$. At fixed total mean energy drift alone changes it very little. At fixed mean energy the changed shape lowers it by about a quarter if $\tau_m$ is constant; for other energy dependences of $\tau_m$ the size changes, and so can the sign. The result is best read as roughly 30 meV/ps per electron, with an uncertainty of tens of percent. The balancing field of 2.3 kV/cm lies below the transfer threshold of gallium arsenide, which is roughly 3 kV/cm, but not far below it. The L-valley share of $1.3\%$ assumes a Maxwellian at 450 K; a field-heated distribution can have a longer high-energy tail and a larger share. Near or above that threshold, a model with several valleys is needed.

The source term $nP$ heats the optical phonons first. It can be placed directly in a lattice heat equation if the temperatures change slowly compared with the phonon lifetime and the optical phonons remain close to $T_L$. Otherwise their occupation needs its own balance equation, with $N_e-N_q$ driving the exchange. The numerical output below lists the values for this example.

## Calculated quantities

```
Rough inputs, GaAs Gunn-diode layer
effective mass: 0.067 electron masses
phonon energy: 36 meV
high-frequency permittivity: 10.9
static permittivity: 12.9
lattice temperature: 350 K
electron temperature: 450 K
electron density: 5e+15 cm^-3
mobility: 6000 cm2/Vs
layer thickness: 2 um
phonon lifetime: 4 ps
nonparabolicity: 0.6 1/eV
L-valley gap: 0.29 eV
L-valley density-of-states mass: 0.56 electron masses
Results
Froehlich constant alpha: 0.07157
phonon angular frequency: 5.469e+13 1/s
electron thermal energy: 38.78 meV
x, electron ratio: 0.9284
y, lattice ratio: 1.194
K0(x/2): 0.9866
ratio of hyperbolic sines: 0.2102
phonon number at lattice temperature: 0.435
central phonon wavevector q0: 0.2516 1/nm
emission rate: 3.788 1/ps
absorption rate: 2.905 1/ps
energy loss per electron: 31.77 meV/ps
energy loss per electron, converted: 5.09 nW
heat density: 2.545e+07 W/cm3
heat flux from layer: 5.09 kW/cm2
energy relaxation time: 0.4068 ps
near-equilibrium relaxation time: 0.3533 ps
balancing field: 2.301 kV/cm
drift velocity: 1.381e+07 cm/s
electron temperature of maximum loss: 3e+03 K
Change of loss from neglected effects, one at a time
Fermi statistics: -0.1 %
nonparabolic band shape: +6.5 %
static screening: -1.2 %
hot phonons: -9.0 %
drift at same temperature: +23.6 %
non-Maxwellian shape at same mean energy: -25.6 %
electrons in L valleys: 1.3 %
Checks
largest relative gap, closed form to average: 1.6e-15
direct golden-rule rate over formula: 1.0001
cold-limit ratio at x = 40: 0.99392
```
